\section*{Relativistic correction to the electrostatic deflection of 100 keV electrons}

\section{Problem}

An electron of charge $-e$ (with $e>0$) and mass $m$ travels along the $z$ axis with kinetic energy $T$. It crosses a static electric field that pushes it sideways, along $+x$, and then flies freely to a wafer. The regions before and after the deflector are free of field and at the same potential, taken as zero. The axis lies on the midplane of the deflector, where the potential is also zero. On the axis the transverse field has magnitude $F(z)$, so the force on the electron is $eF(z)$. The deflection angle $\theta$ is small, and there is no magnetic field.

\begin{enumerate}
\item Show that at $T=100$ keV the deflection angle is about 9 percent larger than Newtonian mechanics predicts for the same field and the same kinetic energy.
\item Explain why the deflection is larger, although a fast electron is harder to accelerate than a slow one.
\item A deflector has wide parallel plates of length $\ell=18$ mm, a gap $g=4$ mm and a voltage $V=20$ V between the plates, at $+10$ V and $-10$ V. At each end a slot of width $s=2$ mm separates the plates from grounded walls with the same gap; take the potential in the plane of the wall to fall linearly across each slot. The wafer is $D=40$ mm from the centre of the deflector. Find the landing shift in both mechanics, and the voltage that gives the shift which the Newtonian formula promised for 20 V.
\end{enumerate}

The algebra is in Gaussian units. The product of $e$ and a potential difference is an energy, so in the numbers a difference of 1 V stands for 1 eV.

\section{Hints}

\begin{enumerate}
\item The law $dp_x/dt=eF$ holds in both mechanics. What differs is the relation between momentum, speed and kinetic energy.
\item To first order in the field, the force may be evaluated on the undeflected path. How long does the electron spend in a slice $dz$?
\item The angle depends on the electron through one product of two quantities. Express that product through $T$, once in each mechanics.
\item For the second question, compare separately the sideways momentum gained and the forward momentum already present.
\item For the third question, integrate Laplace's equation over all $z$. Once the potential in the plane of each wall is given, the details of the fringe field drop out.
\end{enumerate}

\section{Solution}

\subsection{The angle in terms of momentum and speed}

Let $p$ and $v$ be the momentum and speed at entry. The sideways momentum obeys $dp_x/dt=eF$. To first order in the field the electron stays on the axis at speed $v$ while the force acts, so $dt=dz/v$ and
\begin{equation}
p_x=\int eF\,dt=\frac{e}{v}\int F(z)\,dz .
\end{equation}
The angle is given by $\tan\theta=p_x/p_z$. For a small angle $\tan\theta\approx\theta$ and $p_z\approx p$, hence
\begin{equation}
\theta=\frac{p_x}{p}=\frac{e}{pv}\int F(z)\,dz .
\label{angle}
\end{equation}

Two approximations need a justification. First, an electron displaced by $x$ inside the deflector has gained the energy $eFx$, so its speed is no longer $v$. Since $x$ is itself proportional to the field, this gain is of second order. Outside the deflector the potential is again zero, and the kinetic energy returns to $T$.

Second, the transverse field off the axis differs from $F(z)$. For wide plates each field component obeys the two-dimensional Laplace equation, so near the midplane the transverse field is $F-\tfrac12x^2F''$. Along the path $x(z)$ the correction to the integral is, after two integrations by parts,
\begin{equation}
-\frac12\int x^2F''\,dz=-\int F\left(x'^2+x\,x''\right)dz .
\end{equation}
The boundary terms vanish because $F$ and $F'$ vanish outside the deflector. In the bracket, $x'$ is at most of order $\theta$, and $x\,x''$ is of order $(\theta L)(\theta/L)=\theta^2$ for a field of length $L$. Both approximations therefore cost a relative error of order $\theta^2$.

\subsection{The product $pv$ in the two mechanics}

In Newtonian mechanics $p=mv$ and $T=\tfrac12mv^2$, so
\begin{equation}
(pv)_{\rm N}=mv^2=2T .
\label{pvN}
\end{equation}

In relativistic mechanics the total energy is $T+mc^2$, and
\begin{equation}
(T+mc^2)^2=p^2c^2+m^2c^4 .
\end{equation}
Expanding the left side and cancelling $m^2c^4$ gives
\begin{equation}
p^2c^2=T^2+2Tmc^2=T(T+2mc^2).
\label{p2}
\end{equation}
The speed is $v=pc^2/(T+mc^2)$. Multiplying by $p$ and using (\ref{p2}),
\begin{equation}
pv=\frac{p^2c^2}{T+mc^2}=\frac{T(T+2mc^2)}{T+mc^2}.
\label{pvR}
\end{equation}

\subsection{The ratio of the angles}

The field integral in (\ref{angle}) is the same in both calculations and cancels. With $\tau=T/mc^2$,
\begin{equation}
R\equiv\frac{\theta}{\theta_{\rm N}}=\frac{(pv)_{\rm N}}{pv}
=\frac{2(T+mc^2)}{T+2mc^2}=\frac{1+\tau}{1+\tau/2}.
\label{R}
\end{equation}
The last form follows on dividing numerator and denominator by $2mc^2$. The relative excess is
\begin{equation}
R-1=\frac{2T+2mc^2-T-2mc^2}{T+2mc^2}=\frac{T}{T+2mc^2}.
\label{excess}
\end{equation}
The rest energy of the electron is $mc^2=510.999$ keV. At $T=100$ keV,
\begin{equation}
R-1=\frac{100}{100+1021.998}=0.0891 ,
\end{equation}
which is the 9 percent that was to be shown. To first order in the angle, the result depends neither on the strength of the field nor on its profile along the axis.

For slow electrons, $1/(1+\tau/2)=1-\tau/2+\tau^2/4-\dots$, and therefore
\begin{equation}
R=(1+\tau)\left(1-\frac{\tau}{2}+\frac{\tau^2}{4}-\dots\right)
=1+\frac{\tau}{2}-\frac{\tau^2}{4}+\dots
\end{equation}
At 100 keV, $\tau=0.1957$. The linear term alone gives an excess of 9.78 percent, and the first two terms together give 8.83 percent, against 8.91 percent from the closed form. At 10 keV the ratio is 1.0097, so the Newtonian angle is about 1 percent too small.

In the opposite limit, $T\gg mc^2$, equation (\ref{R}) tends to 2. The reason is visible in (\ref{pvR}): the speed approaches $c$ and $pc$ approaches $T$, so $pv$ approaches $T$ instead of $2T$. At 100 MeV the ratio is 1.990.

\subsection{Why the deflection is larger}

Both the sideways and the forward momentum differ from their Newtonian values. The Newtonian forward momentum is $p_{\rm N}=\sqrt{2mT}$. Equation (\ref{p2}), divided by $c^2$, reads $p^2=2mT(1+\tau/2)$, so
\begin{equation}
\frac{p}{p_{\rm N}}=\sqrt{1+\frac{\tau}{2}}=1.0478 .
\label{forward}
\end{equation}
The electron is harder to turn by this factor.

The sideways momentum is proportional to the time spent in the field, that is, to $1/v$. Since $T+mc^2=mc^2(1+\tau)$, the true speed is $v=p/[m(1+\tau)]$, while the Newtonian speed is $v_{\rm N}=p_{\rm N}/m$. Hence
\begin{equation}
\frac{p_x}{p_{x,{\rm N}}}=\frac{v_{\rm N}}{v}=(1+\tau)\frac{p_{\rm N}}{p}
=\frac{1+\tau}{\sqrt{1+\tau/2}}=1.1412 .
\end{equation}
In numbers, the Newtonian speed is $0.6256\,c$ and the true speed is $0.5482\,c$. The electron stays longer in the field and collects 14.1 percent more sideways momentum, while its forward momentum is larger by 4.8 percent. The quotient $1.1412/1.0478=1.089$ is $R$.

The comparison holds the kinetic energy fixed, as is natural when an accelerating voltage sets the beam energy. At fixed speed the answer would be different. Then $p=\gamma mv$ with $\gamma=(1-v^2/c^2)^{-1/2}$, and by (\ref{angle}) the true angle would be smaller than the Newtonian one by the factor $1/\gamma$.

\subsection{The field integral of the deflector}

Let $\phi(x,z)$ be the potential between the wide plates, with the positive plate at $x=+g/2$. The electron is pushed toward that plate, and the force is $+e\,\partial\phi/\partial x$. Define $\Phi(x)=\int\phi\,dz$ over the whole axis. Laplace's equation gives
\begin{equation}
\frac{d^2\Phi}{dx^2}=\int\frac{\partial^2\phi}{\partial x^2}\,dz
=-\int\frac{\partial^2\phi}{\partial z^2}\,dz
=-\left[\frac{\partial\phi}{\partial z}\right]_{-\infty}^{+\infty}=0 ,
\end{equation}
because the field vanishes deep inside the grounded regions. So $\Phi$ is linear in $x$, and its slope follows from its values on the two walls.

On the upper wall the potential is $V/2$ along the plate. Assume that it falls linearly to zero across each slot. The area under this profile is a rectangle of length $\ell$ and two triangles, each worth a length $s/2$:
\begin{equation}
\Phi(\pm g/2)=\pm\frac{V}{2}\left(\ell+\frac{s}{2}+\frac{s}{2}\right)=\pm\frac{V}{2}(\ell+s).
\end{equation}
The difference of the two values, divided by $g$, is the field integral:
\begin{equation}
\int F\,dz=\frac{d\Phi}{dx}=\frac{V}{g}L,\qquad L=\ell+s=20\ \mathrm{mm}.
\label{length}
\end{equation}
Only the area under the wall potential enters. Any slot profile that is antisymmetric about its mean value $V/4$ at the middle of the slot gives the same effective length $L$. A real slot is not antisymmetric: the midplane, at zero potential, pulls the potential in the mouth of the slot below the straight line. For thick electrodes and the dimensions used here, Laplace's equation gives about 4 V instead of 5 V at the middle of the slot and $L\approx19.7$ mm; for plates 0.2 mm thick with a grounded housing 2 to 5 mm behind them, $L$ is about 19.4 to 19.6 mm, depending on that distance and on whether the grounded wall is a solid block or a thin sheet. The shifts below belong to the linear profile and would be 1.5 to 3 percent smaller for such electrodes, in both mechanics alike, so that $R$ and the voltage $20\ \mathrm{V}/R$ do not change.

\subsection{The landing shift}

Put $z=0$ at the centre of the deflector. The slope of the path at $z$ is $(e/pv)\int_{-\infty}^{z}F(z')\,dz'$. Integrating it up to the wafer, which lies outside the field, and exchanging the order of the integrations gives
\begin{equation}
x(D)=\frac{e}{pv}\int F(z')\,(D-z')\,dz'=D\,\theta .
\label{shift}
\end{equation}
The term with $z'$ vanishes because $F$ is symmetric about the centre. The outgoing ray thus seems to start from the centre of the deflector.

The field between the plates is $V/g=5$ V/mm, and $e\int F\,dz=5\times20=100$ eV. From (\ref{pvN}) and (\ref{pvR}), $pv$ is 200 keV in Newtonian mechanics and 183.633 keV in relativistic mechanics. Therefore
\begin{align}
\theta_{\rm N}&=\frac{100\ \mathrm{eV}}{200\,000\ \mathrm{eV}}=0.5000\ \mathrm{mrad},
& x_{\rm N}&=40\ \mathrm{mm}\times\theta_{\rm N}=20.00\ \mu\mathrm{m},\\
\theta&=\frac{100\ \mathrm{eV}}{183\,633\ \mathrm{eV}}=0.5446\ \mathrm{mrad},
& x&=40\ \mathrm{mm}\times\theta=21.78\ \mu\mathrm{m}.
\end{align}
The Newtonian formula misses the landing point by 1.78 $\mu$m. Since the shift is proportional to the voltage, the intended 20 $\mu$m requires $20\ \mathrm{V}/1.0891=18.36$ V.

The neglected terms are, relative to the deflection, of order $\theta^2\approx3\times10^{-7}$ or less, and play no part here. The beam energy matters more. Differentiating the logarithm of $\theta\propto(T+mc^2)/[T(T+2mc^2)]$,
\begin{equation}
\frac{T}{\theta}\frac{d\theta}{dT}=\frac{T}{T+mc^2}-1-\frac{T}{T+2mc^2}
=0.164-1-0.089=-0.925 .
\end{equation}
An energy change of 1 eV, a rough value for the spread of a beam, is $10^{-5}$ of $T$ and moves the landing point by 0.20 nm.

The slots matter far more. Using the plate length of 18 mm instead of $L=20$ mm would lower the predicted angle by 10 percent for the linear profile, and by 7 to 9 percent for the real electrodes discussed above, which is comparable to the relativistic effect. It would lower both predictions alike and leave $R$ unchanged.

\subsection{Comparison with a real writer}

The numbers are illustrative round values for a two-dimensional model, not those of a particular electron-beam writer. For a machine meant to place features some tens of nanometres wide, an error of 1.78 $\mu$m would be intolerable. It need not appear in the written pattern: if the shift per volt is calibrated on marks of known spacing, the factor $R$ is absorbed in the calibration, because both formulas are linear in $V$.

The free flight to the wafer is an idealization, since a column may have a magnetic lens near the deflector or around it. Near the axis the lens adds terms to the equation of motion that are linear in the displacement and the slope, with coefficients that depend on the lens field $B$ through $B/p$. The deflector adds the driving term $eF/(pv)$. If the lens is adjusted to the same focus in both descriptions, so that $B/p$ is the same, the shift still scales as $1/(pv)$ and the ratio is still $R$. If instead the same $B$ is inserted in both, the Newtonian description also overrates the focusing strength, which goes as $B^2/p^2$, by the factor $1+\tau/2=1.098$. The ratio of the shifts then depends on the lens.

\section{Variation 1: one deflector, two energies}

\textit{The effective length of a deflector is poorly known. Can a measurement of angles still tell the two formulas apart?}

A single angle cannot do so, because an error of 9 percent in $L$ would imitate the relativistic excess. Keep the voltage and the electrodes fixed, and measure at 50 keV and at 100 keV. The field integral cancels in the ratio of the two angles. Newtonian mechanics predicts
\begin{equation}
\frac{\theta_{\rm N}(50)}{\theta_{\rm N}(100)}=\frac{100}{50}=2 .
\end{equation}
Since $\theta=R\,\theta_{\rm N}$ at each energy, and $R=1.0466$ at 50 keV, relativistic mechanics predicts
\begin{equation}
\frac{\theta(50)}{\theta(100)}=2\times\frac{1.0466}{1.0891}=1.922 .
\end{equation}
The two predictions differ by about 4 percent, and neither contains $L$. The difference is smaller than 9 percent because at 50 keV the true angle already exceeds the Newtonian one by 4.7 percent of the latter, and this excess partly cancels in the ratio.

\section{Variation 2: a stray magnetic field}

\textit{A uniform magnetic field $B=0.05$ mT, roughly that of the Earth, acts over the 40 mm of drift. It is perpendicular to the beam and to the deflection. How far does it move the landing point, and how can the electrostatic shift be recovered?}

The magnetic force $evB/c$ bends the path into a circle of radius $\rho$. Setting the force equal to $pv/\rho$ gives $\rho=pc/(eB)$. Here $pc=pv/(v/c)=183.633/0.5482=335$ keV. In SI units the same radius is $p/(eB)$, which is $335\,000$ V divided by $cB$, or $\rho=22.35$ m. For $D\ll\rho$ the arc departs from its tangent by
\begin{equation}
\delta=\frac{D^2}{2\rho}=\frac{(40\ \mathrm{mm})^2}{2\times22\,350\ \mathrm{mm}}=35.8\ \mu\mathrm{m}.
\end{equation}
This exceeds the electrostatic shift. A steady offset can be removed, as shown next, but a change of the stray field by 1 percent would move the landing point by 0.36 $\mu$m, so magnetic shielding is useful. The offset does not depend on the deflector voltage to leading order, so the landing points for $+V$ and $-V$ are $\delta+D\theta$ and $\delta-D\theta$. Half their difference is $D\theta=21.78$ $\mu$m, free of the offset.

The relativistic correction to $\delta$ has the opposite sign. The speed cancels between the magnetic force and the time of flight, so that $\delta\propto1/p$. By (\ref{forward}) the true offset is smaller than the Newtonian one by the factor $1/1.0478=0.954$. The larger deflection found above thus belongs to the electric force, for which the longer time in the field is not offset by a weaker force.
